# Fixed-density BEEF-vdW ensemble variance as a quadratic form: a program that tests the result

```python
"""Variance of a reaction energy in a BEEF-vdW type ensemble at fixed density.

Result under test:  Var(Delta E) = d^T Omega d,  d = sum_r nu_r g[n_r].
g[n]   : 30 Legendre exchange energies E_m[n], then E_c(LDA) - E_c(PBE)
Omega  : covariance of the 31 parameters (a_0..a_29, alpha)
nu_r   : stoichiometric numbers of BH3 -> BH + H2
The covariance here is a stand-in with round parameters, not the published one.
The nonlocal correlation energy, whose coefficient is fixed, is not computed.
Internal energies are in hartree, except zero-point energies, which are in eV.
Printed energies are in eV; sigma is also given in kJ/mol.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from pyscf import gto, dft, scf, lib
from pyscf.dft import libxc
from pyscf.hessian import thermo

lib.num_threads(1)
EV = const.value("Hartree energy in eV")
KJMOL = const.e * const.N_A / 1000.0
CX = -0.75 * (3.0 / np.pi) ** (1.0 / 3.0)
S2_FACTOR = 4.0 * (3.0 * np.pi ** 2) ** (2.0 / 3.0)
NX = 30
FUNCTIONAL = "GGA_XC_BEEFVDW"
NU = {"BH3": -1.0, "BH": 1.0, "H2": 1.0}
BOND = {"BH3": 1.20, "BH": 1.24, "H2": 0.75}   # angstrom, round values


def make_molecule(name, basis, stretch=1.0):
    r = BOND[name] * stretch
    if name == "BH3":
        atoms = [("B", (0.0, 0.0, 0.0))]
        for k in range(3):
            phi = 2.0 * np.pi * k / 3.0
            atoms.append(("H", (r * np.cos(phi), r * np.sin(phi), 0.0)))
    else:
        atoms = [(name[0], (0.0, 0.0, 0.0)), ("H", (0.0, 0.0, r))]
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def correlation(rho):
    """Energy per electron and potentials of LDA and PBE correlation."""
    lda = libxc.eval_xc(",LDA_C_PW_MOD", rho[0], spin=0, deriv=1)
    pbe = libxc.eval_xc(",GGA_C_PBE", rho, spin=0, deriv=1)
    return lda[0], pbe[0], lda[1][0], pbe[1][0], pbe[1][1]


class GridDensity:
    """Density data on the points where the density is not negligible."""

    def __init__(self, ao, weights, dm):
        half = ao[0] @ dm
        n = np.einsum("gi,gi->g", half, ao[0])
        grad = [2.0 * np.einsum("gi,gi->g", half, ao[k]) for k in (1, 2, 3)]
        self.keep = n > 1e-10
        self.rho = np.ascontiguousarray(np.array([n] + grad)[:, self.keep])
        self.w = weights[self.keep]
        self.n = self.rho[0]
        self.p = (self.rho[1:] ** 2).sum(axis=0) / (S2_FACTOR * self.n ** (8 / 3))
        self.t = 2.0 * self.p / (4.0 + self.p) - 1.0
        self.wx = self.w * CX * self.n ** (4 / 3)
        c = correlation(self.rho)
        self.corr = c
        self.e_lda = np.dot(self.w * self.n, c[0])
        self.e_pbe = np.dot(self.w * self.n, c[1])

    def contributions(self):
        ex = self.wx @ legendre.legvander(self.t, NX - 1)
        return np.append(ex, self.e_lda - self.e_pbe)

    def shift_energy(self, delta):
        """Energy of a parameter shift, from its enhancement factor."""
        return (np.dot(self.wx, legendre.legval(self.t, delta[:NX]))
                + delta[NX] * (self.e_lda - self.e_pbe))


def shift_potential(ao, den, delta):
    """Matrix of the potential belonging to a parameter shift."""
    n, p = den.n, den.p
    f = legendre.legval(den.t, delta[:NX])
    df = legendre.legval(den.t, legendre.legder(delta[:NX])) * 8 / (4 + p) ** 2
    v_n = CX * n ** (1 / 3) * (4 / 3 * f - 8 / 3 * p * df)
    v_s = CX * n ** (4 / 3) * df / (S2_FACTOR * n ** (8 / 3))
    v_n = v_n + delta[NX] * (den.corr[2] - den.corr[3])
    v_s = v_s - delta[NX] * den.corr[4]
    field = np.zeros((4, ao.shape[1]))
    field[0, den.keep] = 0.5 * den.w * v_n
    field[1:, den.keep] = 2.0 * den.w * v_s * den.rho[1:]
    weighted = sum(ao[k] * field[k][:, None] for k in range(4))
    v = ao[0].T @ weighted
    return v + v.T


def prepare(mol):
    mf = dft.RKS(mol)
    mf.xc = FUNCTIONAL
    mf.conv_tol = 1e-10
    mf.small_rho_cutoff = 0
    mf.grids.atom_grid = (40, 194)
    mf.grids.build()
    ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1)
    return mf, ao, mf.grids.weights


def perturbed_energy(mol, delta, dm_start):
    """Self-consistent energy with the parameters shifted by delta."""
    mf, ao, weights = prepare(mol)
    original = mf.get_veff

    def veff(mol_=None, dm=None, dm_last=0, vhf_last=0, hermi=1):
        if dm is None:
            dm = mf.make_rdm1()
        v = original(mol, dm)
        den = GridDensity(ao, weights, np.asarray(dm))
        total = np.asarray(v) + shift_potential(ao, den, delta)
        return lib.tag_array(total, ecoul=v.ecoul,
                             exc=v.exc + den.shift_energy(delta),
                             vj=getattr(v, "vj", None), vk=None)

    mf.get_veff = veff
    energy = mf.kernel(dm0=dm_start)
    assert mf.converged
    return energy


def reaction(basis, stretch=1.0):
    """Semilocal reaction energy and difference vector d."""
    energy, d = 0.0, np.zeros(NX + 1)
    for name, nu in NU.items():
        mf, ao, weights = prepare(make_molecule(name, basis, stretch))
        energy += nu * mf.kernel()
        assert mf.converged
        d += nu * GridDensity(ao, weights, mf.make_rdm1()).contributions()
    return energy, d


# --- Recover the functional's own parameters from libxc by projection
nodes, node_w = legendre.leggauss(60)
s2 = 4.0 * (1.0 + nodes) / (1.0 - nodes)
rho_probe = np.zeros((4, nodes.size))
rho_probe[0] = 1.0
rho_probe[1] = np.sqrt(S2_FACTOR * s2)
ex_probe = libxc.eval_xc("GGA_X_BEEFVDW,", rho_probe, spin=0, deriv=1)[0]
all_coef = ((2 * np.arange(40) + 1) / 2
            * ((node_w * ex_probe / CX) @ legendre.legvander(nodes, 39)))
assert np.max(np.abs(all_coef[NX:])) < 1e-6   # thirty functions suffice
a_fit = all_coef[:NX]
exc_probe = libxc.eval_xc(FUNCTIONAL, rho_probe, spin=0, deriv=1)[0]
c_probe = correlation(rho_probe)
mid = nodes.size // 3
alpha_fit = ((exc_probe - ex_probe - c_probe[1])[mid]
             / (c_probe[0] - c_probe[1])[mid])

# --- Stand-in covariance
SD0, DECAY, CORREL, SD_ALPHA = 0.05, 0.5, 0.8, 0.1
order = np.arange(NX)
sd = SD0 * DECAY ** order
omega = np.zeros((NX + 1, NX + 1))
omega[:NX, :NX] = np.outer(sd, sd) * CORREL ** np.abs(order[:, None] - order)
omega[NX, NX] = SD_ALPHA ** 2
root = np.linalg.cholesky(omega)

# --- Reference densities and basis contributions
BASIS = "6-311g**"
mols, dms, e0, dens, g = {}, {}, {}, {}, {}
d_hf = np.zeros(NX + 1)
for name in NU:
    mol = make_molecule(name, BASIS)
    mf, ao, weights = prepare(mol)
    e0[name] = mf.kernel()
    assert mf.converged
    mols[name], dms[name] = mol, mf.make_rdm1()
    dens[name] = GridDensity(ao, weights, dms[name])
    g[name] = dens[name].contributions()
    rebuilt = (a_fit @ g[name][:NX] + alpha_fit * dens[name].e_lda
               + (1 - alpha_fit) * dens[name].e_pbe)
    assert abs(rebuilt - mf.get_veff(mol, dms[name]).exc) < 1e-5
    hf = scf.RHF(mol)
    hf.kernel()
    assert hf.converged
    dm_hf = hf.make_rdm1()
    d_hf += NU[name] * GridDensity(ao, weights, dm_hf).contributions()
    if name == "BH":
        # the perturbing potential is the derivative of the shift energy
        trial = root @ np.ones(NX + 1)
        change, h = dm_hf - dms[name], 1e-3
        up = GridDensity(ao, weights, dms[name] + h * change)
        down = GridDensity(ao, weights, dms[name] - h * change)
        slope = (up.shift_energy(trial) - down.shift_energy(trial)) / (2 * h)
        matrix = shift_potential(ao, dens[name], trial)
        assert abs(slope - np.sum(matrix * change)) < 1e-3 * abs(slope) + 1e-7

d = sum(NU[k] * g[k] for k in NU)
de0 = sum(NU[k] * e0[k] for k in NU)
sigma = np.sqrt(d @ omega @ d)

# --- Ensemble: integrate every member's shift of the functional for every species
N_DRAW = 400
rng = np.random.default_rng(7)
z = rng.standard_normal((N_DRAW, NX + 1))
draws = z @ root.T
member = np.array([de0 + sum(NU[k] * dens[k].shift_energy(x) for k in NU)
                   for x in draws])
sample_sd = member.std(ddof=1)
sample_form = np.sqrt(d @ np.cov(draws.T) @ d)
assert abs(sample_sd / sample_form - 1) < 1e-8
rel_se = 1 / np.sqrt(2 * (N_DRAW - 1))
assert abs(sample_sd / sigma - 1) < 4 * rel_se
assert abs(member.mean() - de0) < 4 * sigma / np.sqrt(N_DRAW)

# --- Most probable one-sigma member: no rescaled draw lies closer to the mean
star = omega @ d / sigma
star_length = np.linalg.norm(np.linalg.solve(root, star))
rescaled = np.linalg.norm(z, axis=1) * sigma / np.abs(member - de0)
assert abs(star_length - 1) < 1e-8 and rescaled.min() > star_length

# --- Cancellation between species
species_sd = {k: np.sqrt(g[k] @ omega @ g[k]) for k in NU}
naive = np.sqrt(sum((NU[k] * species_sd[k]) ** 2 for k in NU))
assert naive > 2 * sigma

# --- Density relaxation for the one-sigma member and for half of it,
# among spin-restricted orbitals only (BH has a lower spin-polarized solution)
relax, ratio = {}, {}
for k in NU:
    gain = []
    for lam in (1.0, 0.5):
        e_sc = perturbed_energy(mols[k], lam * star, dms[k])
        gain.append(e0[k] + lam * star @ g[k] - e_sc)
    assert min(gain) > 0
    relax[k], ratio[k] = gain[0], gain[0] / gain[1]
    assert abs(ratio[k] / 4 - 1) < 0.15
relax_reaction = -sum(NU[k] * relax[k] for k in NU)

# --- Other neglected effects
sigma_hf = np.sqrt(d_hf @ omega @ d_hf)
de_long, d_long = reaction(BASIS, 1.02)
de_big, d_big = reaction("def2-tzvp")
zpe = {}
for k, modes in (("BH3", 6), ("BH", 1), ("H2", 1)):
    mol = make_molecule(k, "6-31g*")
    hf = scf.RHF(mol)
    hf.kernel()
    wave = thermo.harmonic_analysis(mol, hf.Hessian().kernel())["freq_wavenumber"]
    wave = np.asarray(wave)
    assert wave.size == modes and np.max(np.abs(np.imag(wave))) < 1e-6
    zpe[k] = 0.5 * np.sum(np.real(wave)) * 100 * const.h * const.c / const.e
zpe_shift = sum(NU[k] * zpe[k] for k in NU)

# --- Output
print("Reaction BH3 -> BH + H2, spin-restricted semilocal BEEF-vdW, basis", BASIS)
for k in NU:
    print(f"bond length {k}: {BOND[k]:.2f} angstrom")
print(f"recovered a_0, a_1, a_2: {a_fit[0]:.5f} {a_fit[1]:.5f} {a_fit[2]:.5f}")
print(f"recovered alpha (LDA correlation share): {alpha_fit:.5f}")
print(f"stand-in: sd(a_0) {SD0}, decay {DECAY}, correlation {CORREL}")
print(f"stand-in: sd(alpha) {SD_ALPHA}")
for s in (0.0, 1.0, 2.0):
    row = legendre.legvander(np.array([2 * s * s / (4 + s * s) - 1]), NX - 1)[0]
    print(f"sd of enhancement factor at s={s:.0f}: "
          f"{np.sqrt(row @ omega[:NX, :NX] @ row):.4f}")
for k in NU:
    print(f"{k}: E_0 {g[k][0]*EV:.3f} eV, E_1 {g[k][1]*EV:.3f} eV, "
          f"LDA-PBE corr. {g[k][NX]*EV:.3f} eV")
for m in range(5):
    print(f"difference d_{m}: {d[m]*EV:.4f} eV")
print(f"difference d_alpha: {d[NX]*EV:.4f} eV")
print(f"semilocal reaction energy: {de0*EV:.3f} eV")
print(f"sigma from quadratic form: {sigma*EV:.4f} eV = "
      f"{sigma*EV*KJMOL:.2f} kJ/mol")
print(f"variance: {(sigma*EV)**2:.6f} eV^2")
var_x = d[:NX] @ omega[:NX, :NX] @ d[:NX]
print(f"exchange part of variance: {var_x*EV**2:.6f} eV^2")
print(f"correlation part of variance: {(SD_ALPHA*d[NX]*EV)**2:.6f} eV^2")
print(f"sigma without off-diagonal Omega: "
      f"{np.sqrt(np.diag(omega) @ d**2)*EV:.4f} eV")
print(f"ensemble of {N_DRAW}: sd {sample_sd*EV:.4f} eV, "
      f"sample form {sample_form*EV:.4f} eV")
print(f"expected relative sampling error of sd: {100*rel_se:.1f} %")
print(f"ensemble mean: {member.mean()*EV:.3f} eV")
for k in NU:
    print(f"sd of total energy {k}: {species_sd[k]*EV:.3f} eV")
print(f"sd if species were independent: {naive*EV:.3f} eV")
print(f"one-sigma member: shifts of a_0, a_1, alpha: "
      f"{star[0]:.4f} {star[1]:.4f} {star[NX]:.4f}")
for k in NU:
    print(f"relaxation gain {k}: {relax[k]*EV:.5f} eV, "
          f"full/half ratio {ratio[k]:.3f}")
print(f"relaxation change of reaction energy: {relax_reaction*EV:.5f} eV")
print(f"sigma with Hartree-Fock densities: {sigma_hf*EV:.4f} eV")
print(f"bonds 2% longer: energy {de_long*EV:.3f} eV, "
      f"sigma {np.sqrt(d_long @ omega @ d_long)*EV:.4f} eV")
print(f"def2-TZVP basis: energy {de_big*EV:.3f} eV, "
      f"sigma {np.sqrt(d_big @ omega @ d_big)*EV:.4f} eV")
print(f"harmonic zero-point shift (HF/6-31G*, bonds not optimized): {zpe_shift:.3f} eV")
print("finished without a failed check")
```

It prints:

```
Reaction BH3 -> BH + H2, spin-restricted semilocal BEEF-vdW, basis 6-311g**
bond length BH3: 1.20 angstrom
bond length BH: 1.24 angstrom
bond length H2: 0.75 angstrom
recovered a_0, a_1, a_2: 1.51650 0.44135 -0.09182
recovered alpha (LDA correlation share): 0.60017
stand-in: sd(a_0) 0.05, decay 0.5, correlation 0.8
stand-in: sd(alpha) 0.1
sd of enhancement factor at s=0: 0.0378
sd of enhancement factor at s=1: 0.0399
sd of enhancement factor at s=2: 0.0466
BH3: E_0 -118.308 eV, E_1 84.574 eV, LDA-PBE corr. -6.713 eV
BH: E_0 -99.082 eV, E_1 69.247 eV, LDA-PBE corr. -5.517 eV
H2: E_0 -15.533 eV, E_1 10.294 eV, LDA-PBE corr. -1.411 eV
difference d_0: 3.6926 eV
difference d_1: -5.0333 eV
difference d_2: 5.0768 eV
difference d_3: -3.4133 eV
difference d_4: 1.8362 eV
difference d_alpha: -0.2144 eV
semilocal reaction energy: 3.772 eV
sigma from quadratic form: 0.1322 eV = 12.76 kJ/mol
variance: 0.017484 eV^2
exchange part of variance: 0.017024 eV^2
correlation part of variance: 0.000459 eV^2
sigma without off-diagonal Omega: 0.2343 eV
ensemble of 400: sd 0.1344 eV, sample form 0.1344 eV
expected relative sampling error of sd: 3.5 %
ensemble mean: 3.786 eV
sd of total energy BH3: 4.692 eV
sd of total energy BH: 3.939 eV
sd of total energy H2: 0.634 eV
sd if species were independent: 6.159 eV
one-sigma member: shifts of a_0, a_1, alpha: 0.0437 0.0116 -0.0162
relaxation gain BH3: 0.00678 eV, full/half ratio 4.000
relaxation gain BH: 0.00568 eV, full/half ratio 4.003
relaxation gain H2: 0.00176 eV, full/half ratio 4.000
relaxation change of reaction energy: -0.00067 eV
sigma with Hartree-Fock densities: 0.1381 eV
bonds 2% longer: energy 3.752 eV, sigma 0.1240 eV
def2-TZVP basis: energy 3.762 eV, sigma 0.1365 eV
harmonic zero-point shift (HF/6-31G*, bonds not optimized): -0.322 eV
finished without a failed check
```
